Why G Γ G† misses bound electrons that leave the transmission unchanged

The matrix G Γ G† counts electrons that have come in from a lead. An electron in a bound state outside the lead bands has not come in from anywhere: no lead wave exists at its energy, so Γ vanishes there. For the same reason it cannot leave, and it carries no steady current between the leads. The full density matrix of the device is

ρ = ∫ dE/(2π) Σ_α f_α G Γ_α G† + Σ_b n_b Z_b φ_b φ_b†   (1)

Here α labels the leads, f_α is the Fermi function of lead α, φ_b is the normalized device part of bound state b, Z_b is the fraction of that state inside the device, and n_b is its occupation. The transmission contains no n_b as long as the Hamiltonian is held fixed. The electrons are taken as non-interacting, the Hamiltonian as constant in time, and ħ = 1.

**A model that can be solved by hand**

Two orbitals with energies −2.6 and 0.3 are joined by a hopping −0.8. Each is attached by v = −0.7 to its own semi-infinite chain with site energy 0 and hopping −1, which sets the energy unit. The lead bands run from −2 to 2.

Let g be the retarded Green function at the end site of a chain. Removing that site leaves the same chain, so g = 1/(E − g), or g² − Eg + 1 = 0. The two roots are

g = [E − i√(4 − E²)]/2 for |E| < 2
g = [E + √(E² − 4)]/2 for E < −2

Inside the band the retarded root has a negative imaginary part. Below it the root with |g| < 1 is taken, because the wave must decay into the lead. Each lead adds v²g to the energy of the orbital it touches. This is its self-energy Σ_α, and its broadening is Γ_α = i(Σ_α − Σ_α†). On that orbital Γ_α equals v²√(4 − E²) inside the band and zero outside.

**What G Γ G† counts**

Let H be the device Hamiltonian, h_α that of lead α, and τ_α the coupling from lead to device. A stationary state with device part ψ and lead parts ψ_α obeys

(E − H)ψ = Σ_α τ_α ψ_α
(E − h_α)ψ_α = τ_α† ψ

Suppose a wave k arrives in lead α. The second equation gives ψ_α = k + g_α τ_α†ψ, with g_α now the Green function of the whole lead; the other leads lack the term k. Insertion into the first, with Σ = Σ_α τ_α g_α τ_α†, gives

(E − H − Σ)ψ = τ_α k, hence ψ = G τ_α k, with G = (E − H − Σ)⁻¹

Summing ψψ† over the incoming waves needs Σ_k 2πδ(E − ε_k) k k† = i(g_α − g_α†). Between τ_α and τ_α† this is Γ_α. The device density of these states, filled by f_α, is therefore ∫ dE/(2π) f_α G Γ_α G†, the first term of (1).

A bound state has no incoming wave. It solves the equation with zero on the right:

[H + Σ(E_b)]φ = E_b φ

It is thus absent from the sum over incoming waves. The same holds for a state inside a band that is decoupled from the leads.

For the model the condition reads (E + 2.6 − 0.49g)(E − 0.3 − 0.49g) = 0.64. At E_b = −2.99374 one finds g = −0.3830 and 0.49g = −0.1877. The brackets are −0.20605 and −3.10605, and their product is 0.640, as required.

**The weight of the missing state**

In lead α the bound state has the tail g_α τ_α†φ. Its squared norm is φ†τ_α g_α² τ_α†φ. Since dg_α/dE = −g_α², the two tails together have norm −φ†Σ′φ, where the prime means d/dE. The device part has norm 1, so

Z = 1/(1 − φ†Σ′φ)

For the chain, differentiating g = 1/(E − g) gives g′ = −g²(1 − g′), so g′ = −g²/(1 − g²) = −0.17195. Both orbitals touch a lead equally strongly, hence φ†Σ′φ = 0.49g′ = −0.0843 and Z = 1/1.0843 = 0.922. The remaining 8 percent of the state lies in the leads.

All eigenstates of device plus leads form a complete set. Projected on the device, completeness says

∫ dE/(2π) G Γ G† + Σ_b Z_b φ_b φ_b† = 1

with Γ = Σ_α Γ_α. Once a grid resolves the resonances inside the bands, refining it further cannot bring back the second term.

**Where the algebra drops it**

Give the energy a small imaginary part η. Then G⁻¹ = E + iη − H − Σ, and

(G†)⁻¹ − G⁻¹ = −2iη + Σ − Σ† = −i(Γ + 2η)

Multiplication by G from the left and G† from the right turns the left side into G − G†. Therefore

i(G − G†) = G(Γ + 2η)G†   (2)

It is tempting to drop 2η as η → 0. That is allowed where G stays finite, but at a bound state G diverges. Near E_b the matrix E − H − Σ(E) has one small eigenvalue, (E − E_b)(1 − φ†Σ′φ) = (E − E_b)/Z, so G ≈ Zφφ†/(E − E_b + iη). The 2η term then contributes

∫ dE/(2π) 2η Z²/[(E − E_b)² + η²] = Z²

which does not depend on η.

This is Z² and not Z because the leads feel η too. Outside the band Σ(E + iη) ≈ Σ + iηΣ′, so Γ = −2ηΣ′ and φ†Γφ = 2η(1/Z − 1). The same integral now gives Z²(1/Z − 1) = Z(1 − Z), and the two parts add up to Z. The formulas give 0.8506 and 0.0717. Direct integration of the two terms within 0.3 of the level at η = 10⁻⁴ gives 0.8504 and 0.0717. A calculation that uses the same η in the device term and in the lead self-energies, and resolves the peak, thus picks up the fraction 1 − Z of the bound state's charge in the device. That is 8 percent here, but more than half for a shallow level with Z below 0.5. If η is kept in the self-energies only, the 2η term of (2) is absent, the peak narrows to a half-width (1 − Z)η, and G Γ G† returns the whole weight Z = 0.922, of which 0.865 is assigned to the left lead and 0.057 to the right. The occupation then comes from the choice of η, not from the physics. With η = 0 everywhere it picks up none.

**The leads do not decide the occupation**

Let the device be joined suddenly to filled leads, with initial density matrix ρ₀. In the eigenstates m, n of the joined system,

ρ(t) = Σ_mn |m⟩⟨m|ρ₀|n⟩⟨n| exp[−i(E_m − E_n)t]

Terms that mix a bound state with the continuum are integrals over energy of a smooth function times an oscillating phase, and they die out. The continuum settles to the lead term of (1). The diagonal bound term keeps its initial value, n_b = ⟨b|ρ₀|b⟩.

Take chemical potentials 0.5 and −0.4 and kT = 0.1. The lead term holds 0.1975 electrons. Starting from an empty device n_b = 0.0673, which comes from the tails in the filled leads. Starting from a full device n_b = 0.9896. Equation (1) predicts

empty start: 0.1975 + 0.0673 × 0.9223 = 0.2596
full start: 0.1975 + 0.9896 × 0.9223 = 1.1102

Explicit evolution with 500 sites in each lead, averaged over times 250 to 450, gives 0.2595 and 1.1102. The current is 0.02331 in both cases. The charge remembers the start and the current does not.

Slow relaxation, which this model lacks, would bring n_b to a definite value. If the level lies far below both chemical potentials, that value is 1.

**Why the current does not notice**

In lead R the equation of motion is i dψ_R/dt = h_Rψ_R + τ_R†ψ. The norm there grows at the rate 2 Im(ψ_R†τ_R†ψ). For an outgoing wave ψ_R = g_Rτ_R†ψ, and the rate becomes

2 Im(ψ†Σ_R†ψ) = ψ† i(Σ_R − Σ_R†) ψ = ψ†Γ_Rψ

Summed over waves arriving from the left, this gives the transmission

T = Tr[Γ_R G Γ_L G†]

Identity (2) also holds with G and G† exchanged on the right. For two leads this makes the transmission equal in both directions, so the net particle current is ∫ dE/(2π) T(f_L − f_R). Outside the bands both broadenings vanish, so T = 0 at every energy where G is finite. The pole at E_b adds nothing to the current either: with a small η each broadening is proportional to η, while the peak in the product of G and G† has an integral proportional to 1/η. Its share of the current is thus proportional to η and vanishes as η → 0. Inside the bands T depends on H and Σ, not on n_b.

Continuity gives the same answer. In a stationary bound state the finite charge on one side of any cut is constant, so no net current crosses the cut. Currents may still circulate. Take a ring of three orbitals at −3.5, −3.3 and −3.6, with hopping −0.5 and a phase of 0.4 on each bond, whose first and third orbitals touch the leads with −0.7. In its lowest bound state the two ring currents leaving the first orbital are 0.1217 and −0.1217.

The word "steady" matters once there are two bound states, because their mixed term in ρ(t) does not die out. Put the two orbitals of the first model at −2.9 and −3.3 with hopping −0.5, and start with only the first one filled. The bound levels are −3.7788 and −2.7705. The current at the left contact oscillates at their difference, 1.008, with amplitude 0.026. (The output lists 0.0191, the largest of samples taken only four times per period, which miss the crest.) The mean current, 0.00037, is the value the transmission predicts. For such a start (1) gives the time average of ρ.

**A magnetic tunnel junction**

In Fe|MgO|Fe the oxygen 2s levels lie far below the iron bands. A rough model at zero in-plane momentum has four MgO layers 0.21 nm apart. Each layer has a Mg 3s-like level at 5 eV and an O 2s-like level at −18 eV from the Fermi energy. The hoppings are −0.6 eV (Mg–Mg), −0.2 eV (O–O) and −1 eV (Mg–O in one layer). Iron is one band per spin with hopping −4 eV, centred at −1 eV for majority and +1 eV for minority spin, and it couples to Mg by −1.5 eV and to O by −1 eV. At 0.3 V and 300 K, with parallel magnetization, the results are:

- electrons in the barrier counted by G Γ G†: 0.087 per cell
- electrons missed: 7.98 per cell, two per layer less the tails in the iron
- majority transmission at the Fermi level: 1.22 × 10⁻⁷

The missed levels lie between −18.4 and −17.7 eV, while the lowest majority band edge is at −9.15 eV. The majority band is nearer to them than the minority band, so majority tails are larger. The missed part therefore also has a small spin moment, −0.002 Bohr magnetons.

The occupation of these levels does not enter T, but their presence in H does. Deleting the O 2s orbitals raises the majority transmission to 1.50 × 10⁻⁷, by 22 percent.

A self-consistent calculation also breaks the condition of a fixed Hamiltonian. Spread evenly over the 1.05 nm between the electrodes, and with the same count assumed at every in-plane momentum, the missing charge would produce an unscreened peak potential of about 215 V. Without screening, a fraction of 5 × 10⁻⁴ of it already gives a peak of 0.1 V; a dielectric constant between 3 and 10 raises that fraction in proportion. Lowering the whole barrier by 0.1 eV raises the majority transmission by 18 percent, and a parabolic lowering with a peak of 0.1 eV raises it by 14 percent. The error in the charge then becomes an error in the current.

The current itself is not a prediction for a device. If every in-plane momentum carried the model's 3.0 pA per cell of 0.088 nm², the resistance–area product would be near 9000 Ω μm², against roughly 10 Ω μm² in memory junctions. One omission is large: an O 2p-like orbital at −5 eV in each layer, coupled by +1 eV to the Mg or iron on its right and by −1 eV to the Mg or iron on its left, as a p orbital requires, raises the majority transmission about 220 times (with equal signs the factor would be only 1.2). It leaves the missed majority charge at 3.99. The magnetoresistance of 0.1 percent is also far from real junctions, which exceed 100 percent, because both spins here have a similar band at the Fermi level. In the model temperature enters only through the Fermi functions, and the current at 10 K is 0.3 percent lower; the thermal magnetic disorder that lowers the magnetoresistance of real junctions is absent. The field, 2.9 MV/cm, is below the rough 10 MV/cm at which thin MgO breaks down.

**Putting the electrons back**

Write the lead term of (1) as

∫ dE/(2π) f_R G Γ G† + ∫ dE/(2π) (f_L − f_R) G Γ_L G†

and replace G Γ G† in the first integral by i(G − G†), with its poles included. By (2) this adds Σ_b f_R(E_b) Z_b φ_b φ_b†, which fills the bound states from the right lead. Using f_L instead makes no difference when the levels lie far below both chemical potentials, as the O 2s levels do. A bound level between the two chemical potentials is different: the two choices disagree, and n_b must come from the history or from a relaxation process added to the model.

The numerical output follows.

Calculated quantities

```
TEST MODEL, lead hopping 1, energies in hopping units
bound energy -2.99374, device weight Z 0.92229
Z^2 0.85062, Z(1-Z) 0.07167
eta 1e-03: 2 eta term 0.84883, Gamma term 0.07153
eta 1e-04: 2 eta term 0.85045, Gamma term 0.07165
chemical potentials 0.5, -0.4; kT 0.1
charge from G Gamma G^dagger 0.1975 electrons
Landauer particle current 0.02331 (hopping/hbar)
empty start: bound occupation 0.0673
  late charge 0.2595, late current 0.02331
filled start: bound occupation 0.9896
  late charge 1.1102, late current 0.02331
two bound levels -3.7788, -2.7705
  alternating current amplitude 0.0191
  mean current 0.00037, Landauer 0.00037
flux ring: bond currents 0.1217, -0.1217
Fe|MgO|Fe MODEL, rough parameters, energies from Fermi level
layers 4, spacing 0.21 nm, cell area 0.0882 nm2
iron hopping -4.0 eV, exchange splitting 2.0 eV
levels Mg 3s 5.0 eV, O 2s -18.0 eV
hoppings Mg-Mg -0.6, O-O -0.2, Mg-O -1.0 eV
couplings to iron: Mg -1.5, O -1.0 eV
bias 0.3 V, temperature 300 K, kT 0.02585 eV
majority band bottom, right lead -9.150 eV
majority bound levels -18.409 -18.214 -17.966 -17.726 eV
P: charge from leads 0.08677 electrons per cell
P: missed charge 7.98344 electrons per cell
P: T at Fermi level, two spins 1.2246e-07 1.3400e-07
P: current 300 K 3.021 pA, 10 K 3.012 pA
AP: charge from leads 0.08677 electrons per cell
AP: missed charge 7.98344 electrons per cell
AP: T at Fermi level, two spins 1.2882e-07 1.2739e-07
AP: current 300 K 3.018 pA, 10 K 3.009 pA
P: missed charge by spin 3.990647 3.992790 electrons
P: missed spin moment -2.143e-03 Bohr magneton
magnetoresistance of this channel 0.10 percent
SIZE OF NEGLECTED EFFECTS
majority T, O 2s orbitals deleted 1.4979e-07
majority T, barrier lowered by 0.1 eV 1.4405e-07
majority T, O 2p-like orbital added 2.7413e-05
majority missed charge with O 2p-like orbital 3.99055
peak potential of missed charge, unscreened 215.0 V
fraction of missed charge giving 0.1 V 4.65e-04
log10 of thermal hole occupation -295
field in barrier 2.86 MV/cm over 1.05 nm
```
